# Rough-wall scattering in a metal film: subband rate and classical collisions: a numerical check

```python
"""
Result under test: for a film with one white-noise rough hard wall, the
golden-rule rate summed over many subbands tends to
    1/tau_n = [v_z/(2 d)] * P,    P = 2 W k_z k_F^3 / (3 pi),
where P is the diffuse reflection probability of the same wall on a half-space.
Rydberg units: hbar = 2m = 1, energy = k^2, velocity = 2k.
d: thickness; k_n = n pi/d = k_z; k_F: Fermi momentum;
W: integral of the height correlation function (length^4).
Gaussian roughness: correlation rms^2 exp(-r^2/L^2), W = pi rms^2 L^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive, j0, expit

pi = np.pi


def film_rate(n, d, kF, W):
    """Golden-rule rate out of subband n, hard walls."""
    m = np.arange(1, int(np.floor(kF * d / pi)) + 1)
    return 2 * W * (n * pi / d)**2 / d**2 * np.sum((m * pi / d)**2)


def white_probability(kz, kF, W):
    return 2 * W * kz * kF**3 / (3 * pi)


def mean_spectrum(k, q, rms, L):
    """Gaussian roughness spectrum averaged over the angle between k and q."""
    return (pi * rms**2 * L**2 * np.exp(-(k - q)**2 * L**2 / 4)
            * ive(0, k * q * L**2 / 2))


def gaussian_probability(kz, kF, rms, L):
    k = np.sqrt(kF**2 - kz**2)
    f = lambda u: u**2 * mean_spectrum(k, np.sqrt(max(kF**2 - u**2, 0)), rms, L)
    return 4 * kz / (2 * pi) * quad(f, 0, kF, epsabs=0, limit=200)[0]


def wall_displacement(kz, kF, rms, L):
    """Second-order wall displacement caused by evanescent waves."""
    k = np.sqrt(kF**2 - kz**2)
    f = lambda u: u**2 * mean_spectrum(k, np.sqrt(kF**2 + u**2), rms, L)
    return quad(f, 0, kF + 20 / L, epsabs=0, limit=200)[0] / (2 * pi)


def soft_momentum(m, d, kV):
    """Bound state m: hard wall at 0, step of height kV^2 at d."""
    f = lambda k: k * d + np.arcsin(k / kV) - m * pi
    return brentq(f, 0, min(m * pi / d, kV), xtol=1e-14)


def soft_weight(k, d, kV):
    """Step height times probability density at the soft wall."""
    return 2 * k**2 / (d + 1 / np.sqrt(kV**2 - k**2))


def soft_film_rate(n, d, kF, kV, W):
    count = int(np.floor((kF * d + np.arcsin(kF / kV)) / pi))
    total = sum(soft_weight(soft_momentum(m, d, kV), d, kV)
                for m in range(1, count + 1))
    return 0.5 * W * soft_weight(soft_momentum(n, d, kV), d, kV) * total


# Test: wall matrix element from the splitting of two degenerate channel modes.
# The wall is d + eps cos(Qx); the exact condition psi = 0 is imposed on it.
width, eps = pi, 0.003
k_start = -np.sqrt(3.25)
Q_wall = 0.5 - k_start
E_pair = k_start**2 + 1.0
phase = 2 * pi * np.arange(64) / 64


def boundary_determinant(E):
    orders = np.arange(-3, 4)
    matrix = np.zeros((7, 7))
    for col, g in enumerate(orders):
        kz = np.sqrt(complex(E - (k_start + g * Q_wall)**2))
        wave = (np.sin(kz * (width + eps * np.cos(phase))) / kz).real
        wave = wave * np.exp(-abs(kz.imag) * width)
        for row, gp in enumerate(orders):
            matrix[row, col] = np.mean(wave * np.cos((gp - g) * phase))
    return np.linalg.det(matrix)


split_formula = eps * (2 / width) * 1 * 2
low = brentq(boundary_determinant, E_pair - 1.5 * split_formula, E_pair,
             xtol=1e-13)
high = brentq(boundary_determinant, E_pair, E_pair + 1.5 * split_formula,
              xtol=1e-13)
split_error = (high - low) / split_formula - 1
# The remaining error is second order in eps.
assert abs(split_error) < 2e-3

# Test: explicit sum over final states in a large periodic box.
d_test, n_test, W_test, side, sigma = 6.5 * pi, 3, 1e-3, 1000.0, 0.02
q_axis = 2 * pi * np.arange(-180, 181) / side
q_squared = q_axis[:, None]**2 + q_axis[None, :]**2


def wall_slope(m):
    phi = lambda z: np.sqrt(2 / d_test) * np.sin(m * pi * z / d_test)
    return (phi(d_test + 1e-4) - phi(d_test - 1e-4)) / 2e-4


explicit_rate = 0.0
for m in range(1, 9):
    gap = 1 - (m * pi / d_test)**2 - q_squared
    delta = np.exp(-gap**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))
    element2 = (wall_slope(n_test) * wall_slope(m))**2 * W_test / side**2
    explicit_rate += 2 * pi * element2 * delta.sum()
sum_error = explicit_rate / film_rate(n_test, d_test, 1.0, W_test) - 1
assert abs(sum_error) < 1e-5

# Test: diffuse flux and complex specular amplitude of a hard grating.
eps_g, k_in, Q_g = 0.01, 0.3, 0.9
orders = np.arange(-4, 5)
kz_g = np.sqrt((1 - (k_in + orders * Q_g)**2).astype(complex))
height = eps_g * np.cos(phase)
system = np.array([[np.mean(np.exp(1j * kz_g[c] * height
                                   + 1j * (g - gp) * phase))
                    for c, g in enumerate(orders)] for gp in orders])
source = np.array([-np.mean(np.exp(-1j * kz_g[4] * height - 1j * gp * phase))
                   for gp in orders])
amplitude = np.linalg.solve(system, source)
flux = abs(amplitude)**2 * kz_g.real / kz_g[4].real
flux_formula = 4 * kz_g[4].real * kz_g[3].real * eps_g**2 / 4
loss_formula = 2 * kz_g[4] * eps_g**2 / 4 * (kz_g[3] + kz_g[5])
flux_error = flux[3] / flux_formula - 1
specular_error = abs((1 + amplitude[4]) / loss_formula - 1)
assert abs(flux.sum() - 1) < 1e-9
assert abs(flux_error) < 2e-3 and specular_error < 2e-3

# Test: closed form of P against integration over outgoing directions.
kz_test = 0.45
direction_integral = quad(lambda q: q * np.sqrt(1 - q * q), 0, 1)[0] / (2 * pi)
P_integral = 4 * kz_test * W_test * direction_integral
assert abs(P_integral / white_probability(kz_test, 1, W_test) - 1) < 1e-7

# Test: many-subband limit, its envelope and its mean over one subband step.
N_big = 400
deviations = []
for j in range(200):
    d_big = (N_big + (j + 0.5) / 200) * pi
    kz = 180 * pi / d_big
    P_wall = 4 * kz * W_test * direction_integral
    deviations.append(film_rate(180, d_big, 1, W_test)
                      / (2 * kz / (2 * d_big) * P_wall) - 1)
deviations = np.array(deviations)
assert abs(np.max(abs(deviations)) / (1.5 / N_big) - 1) < 0.02
assert abs(deviations.mean()) < 1 / N_big**2

# Test: angular mean of the spectrum from the correlation function itself.
rms_t, L_t, k_t, q_t = 0.1, 2.0, 0.7, 0.5
samples = []
for theta in 2 * pi * np.arange(24) / 24:
    Q = np.sqrt(k_t**2 + q_t**2 - 2 * k_t * q_t * np.cos(theta))
    samples.append(quad(lambda r: 2 * pi * r * rms_t**2 * np.exp(-r**2 / L_t**2)
                        * j0(Q * r), 0, 16)[0])
assert abs(np.mean(samples) / mean_spectrum(k_t, q_t, rms_t, L_t) - 1) < 1e-7

# Test: the equality for finite-range roughness, at a mid-step thickness.
# Elsewhere in this subband step the difference reaches about 3%.
d_g = 60.5 * pi
kn_g = 30 * pi / d_g
km_g = np.arange(1, 61) * pi / d_g
rate_g = 2 * kn_g**2 / d_g**2 * np.sum(km_g**2 * mean_spectrum(
    np.sqrt(1 - kn_g**2), np.sqrt(1 - km_g**2), rms_t, L_t))
range_error = rate_g / (kn_g / d_g
                        * gaussian_probability(kn_g, 1, rms_t, L_t)) - 1
assert abs(range_error) < 1e-3

# Test: soft-wall weight by normalizing the wavefunction, then the soft film
# at a mid-step thickness. Elsewhere in this step the difference reaches about 4%.
kV_t = 1.4
d_s = 40.5 * pi - np.arcsin(1 / kV_t)
k_s = soft_momentum(20, d_s, kV_t)
kap_s = np.sqrt(kV_t**2 - k_s**2)
norm = quad(lambda z: np.sin(k_s * z)**2, 0, d_s, limit=300)[0]
norm += quad(lambda z: (np.sin(k_s * d_s) * np.exp(-kap_s * z))**2,
             0, 30 / kap_s)[0]
weight = kV_t**2 * np.sin(k_s * d_s)**2 / norm
assert abs(weight / soft_weight(k_s, d_s, kV_t) - 1) < 1e-7
soft_error = soft_film_rate(20, d_s, 1, kV_t, W_test) / (
    k_s / (d_s + 1 / kap_s) * white_probability(k_s, 1, W_test)) - 1
assert abs(soft_error) < 1e-3

# Worked example: free-electron film between impenetrable walls, with a density
# and a bulk resistivity roughly those of TiN. A real liner normally touches a
# metal fill, and at a few nanometres it is usually more resistive.
a0 = const.physical_constants["Bohr radius"][0] * 1e9
Ry = const.physical_constants["Rydberg constant times hc in eV"][0]
per_ps = Ry * const.e / const.hbar * 1e-12
d_nm, density_cm3, rms_nm, L_nm = 5.0, 5e22, 0.03, 0.10
n, work_eV, temperature, resistivity = 9, 4.5, 300.0, 20.0
density = density_cm3 * 1e-21 * a0**3
d, rms, L = d_nm / a0, rms_nm / a0, L_nm / a0
kF = (3 * pi**2 * density)**(1 / 3)
W = pi * rms**2 * L**2
kz = n * pi / d
N = int(np.floor(kF * d / pi))
P = white_probability(kz, kF, W)
collision = 2 * kz / (2 * d)
classical = collision * P
golden = film_rate(n, d, kF, W)
spacing = 2 * kz * pi / d

P_gauss = gaussian_probability(kz, kF, rms, L)
shift = wall_displacement(kz, kF, rms, L)
kV = np.sqrt(kF**2 + work_eV / Ry)
k_soft = soft_momentum(n, d, kV)
penetration = 1 / np.sqrt(kV**2 - k_soft**2)
# The soft-wall rate is lowest order in the wall height. It needs an rms height
# far below the penetration length, which is only roughly met here.
soft = soft_film_rate(n, d, kF, kV, W)


def film_density(k):
    levels = (np.arange(1, 60) * pi / d)**2
    return np.sum(np.maximum(k**2 - levels, 0)) / (2 * pi * d)


kF_film = brentq(lambda k: film_density(k) - density, 0.8 * kF, 1.3 * kF)
ratio_density = film_rate(n, d, kF_film, W) / (
    collision * white_probability(kz, kF_film, W))
kT = const.k * temperature / const.e / Ry
levels = (np.arange(1, 60) * pi / d)**2
thermal = 2 * W * kz**2 / d**2 * np.sum(levels * expit((kF**2 - levels) / kT))
tau_bulk = const.m_e / (density_cm3 * 1e6 * const.e**2 * resistivity * 1e-8)
bulk_width = const.hbar / tau_bulk / const.e
rough_rms, rough_L = 0.2, 1.0
P_rough = gaussian_probability(kz, kF, rough_rms / a0, rough_L / a0)
heavy_mass = 2.0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TESTS (relative errors)")
show("mode splitting", split_error, digits=2)
show("explicit final-state sum", sum_error, digits=2)
show("grating side flux", flux_error, digits=2)
show("grating specular amplitude", specular_error, digits=2)
show("finite-range equality, mid-step", range_error, digits=2)
show("soft-wall equality, mid-step", soft_error, digits=2)
show("largest deviation, N=400", np.max(abs(deviations)), digits=3)
show("mean deviation, N=400", deviations.mean(), digits=2)
print("INPUTS")
show("thickness", d_nm, "nm")
show("electron density", density_cm3, "cm^-3")
show("rms height", rms_nm, "nm")
show("correlation length", L_nm, "nm")
show("subband followed", n)
show("work function", work_eV, "eV")
show("temperature", temperature, "K")
show("bulk resistivity", resistivity, "uOhm cm")
print("RESULTS")
show("Fermi momentum", kF / a0, "nm^-1")
show("Fermi energy", kF**2 * Ry, "eV")
show("k_F d/pi", kF * d / pi)
show("open subbands", N)
show("W", W * a0**4, "nm^4")
show("k_z", kz / a0, "nm^-1")
show("v_z", 2 * kz * a0 * per_ps / 1000, "nm/fs")
show("wall-collision frequency", collision * per_ps, "ps^-1")
show("diffuse probability P", P)
show("classical rate", classical * per_ps, "ps^-1")
show("golden-rule rate", golden * per_ps, "ps^-1")
show("golden-rule rate", golden, "Ry/hbar")
show("golden-rule lifetime", 1000 / (golden * per_ps), "fs")
show("level width / spacing", golden / spacing)
show("P/(2 pi)", P / (2 * pi))
for thickness in (5.0, 20.0, 80.0):
    D = thickness / a0
    M = int(np.floor(kF * D / pi))
    R = film_rate(1, D, kF, W) / (pi / D**2
                                  * white_probability(pi / D, kF, W))
    print(f"{thickness:g} nm: golden/classical {R:.4f}, 3/(2N) {1.5 / M:.4f}")
print("NEGLECTED EFFECTS")
show("k_F times correlation length", kF * L)
show("P with finite correlation length", P_gauss)
show("finite-range P / white P", P_gauss / P)
show("evanescent wall displacement", shift * a0, "nm", 3)
show("its reflection phase", 2 * kz * shift, "rad", 3)
show("barrier penetration length", penetration * a0, "nm", 3)
show("lowest-order soft-wall rate / hard-wall rate", soft / golden)
show("k_F at fixed film density", kF_film / a0, "nm^-1")
show("golden/classical at that k_F", ratio_density)
show("thermal rate / cold rate", thermal / golden)
show("bulk scattering rate", 1e-12 / tau_bulk, "ps^-1")
show("bulk level width", bulk_width, "eV", 3)
show("subband spacing at n", spacing * Ry, "eV", 3)
show("rate for mass 2 m_e", golden * per_ps / heavy_mass, "ps^-1")
print(f"Born P, rms {rough_rms} nm, length {rough_L} nm: {P_rough:.3g}")
print("no test failed")
```

Printed output:

```
TESTS (relative errors)
mode splitting: -6.8e-07
explicit final-state sum: -2.6e-09
grating side flux: -4e-05
grating specular amplitude: 4.1e-05
finite-range equality, mid-step: -9.6e-05
soft-wall equality, mid-step: -0.00015
largest deviation, N=400: 0.00373
mean deviation, N=400: 1.6e-06
INPUTS
thickness: 5 nm
electron density: 5e+22 cm^-3
rms height: 0.03 nm
correlation length: 0.1 nm
subband followed: 9
work function: 4.5 eV
temperature: 300 K
bulk resistivity: 20 uOhm cm
RESULTS
Fermi momentum: 11.4 nm^-1
Fermi energy: 4.949 eV
k_F d/pi: 18.14
open subbands: 18
W: 2.827e-05 nm^4
k_z: 5.655 nm^-1
v_z: 0.6547 nm/fs
wall-collision frequency: 65.47 ps^-1
diffuse probability P: 0.05023
classical rate: 3.288 ps^-1
golden-rule rate: 3.486 ps^-1
golden-rule rate: 0.0001686 Ry/hbar
golden-rule lifetime: 286.9 fs
level width / spacing: 0.008475
P/(2 pi): 0.007994
5 nm: golden/classical 1.0601, 3/(2N) 0.0833
20 nm: golden/classical 0.9976, 3/(2N) 0.0208
80 nm: golden/classical 1.0028, 3/(2N) 0.0052
NEGLECTED EFFECTS
k_F times correlation length: 1.14
P with finite correlation length: 0.03571
finite-range P / white P: 0.7109
evanescent wall displacement: 0.0138 nm
its reflection phase: 0.156 rad
barrier penetration length: 0.0679 nm
lowest-order soft-wall rate / hard-wall rate: 0.9216
k_F at fixed film density: 11.56 nm^-1
golden/classical at that k_F: 1.017
thermal rate / cold rate: 0.9922
bulk scattering rate: 281.8 ps^-1
bulk level width: 0.185 eV
subband spacing at n: 0.271 eV
rate for mass 2 m_e: 1.743 ps^-1
Born P, rms 0.2 nm, length 1.0 nm: 4.37
no test failed
```
